# Level shift from displacing an abrupt heterointerface between materials of different mass: a numerical check

```python
"""
Result under test: first-order shift of a bound level when an abrupt
heterointerface at z=a moves towards +z,
  dE/da = (V1-V2)*psi(a)^2 + (hbar^2/2)*(m2-m1)*u(a)^2,   u = psi'/m,
for H = -(hbar^2/2) d/dz (1/m) d/dz + V.  Material 1 is left of the wall,
material 2 right of it; psi is real and normalized; psi and u are continuous.
In-plane wavevector q adds hbar^2 q^2/(2 m) to V in each material.
Units inside: nm, eV, masses in free-electron masses.
"""
import numpy as np
from numpy.polynomial import legendre as leg
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq

H2 = sc.hbar**2 / (sc.m_e * sc.e) * 1e18       # hbar^2/m0 in eV nm^2

# Gauss-Lobatto nodes, weights and differentiation matrix on [-1, 1]
DEG = 24
c = np.zeros(DEG + 1)
c[-1] = 1.0
X = np.concatenate(([-1.0], np.sort(leg.legroots(leg.legder(c)).real), [1.0]))
P = leg.legval(X, c)
W = 2.0 / (DEG * (DEG + 1) * P**2)
gap_x = X[:, None] - X[None, :] + np.eye(DEG + 1)
D = P[:, None] / P[None, :] / gap_x
np.fill_diagonal(D, 0.0)
D[0, 0] = -DEG * (DEG + 1) / 4
D[-1, -1] = DEG * (DEG + 1) / 4


def solve(layers, q2=0.0, force=0.0, count=2):
    """Levels and normalized states; layer = (z0, z1, m0, m1, V0, V1),
    linear inside a layer; extra fixed potential -force*z; psi=0 at ends."""
    size = DEG * len(layers) + 1
    K, M = np.zeros((size, size)), np.zeros(size)
    for e, (z0, z1, m0, m1, v0, v1) in enumerate(layers):
        half, t = (z1 - z0) / 2, (X + 1) / 2
        mass = m0 + (m1 - m0) * t
        pot = v0 + (v1 - v0) * t - force * (z0 + (z1 - z0) * t)
        pot = pot + H2 * q2 / (2 * mass)
        s = slice(e * DEG, e * DEG + DEG + 1)
        K[s, s] += H2 / 2 * (D.T * (W / mass)) @ D / half
        K[s, s] += np.diag(half * W * pot)
        M[s] += half * W
    scale = 1 / np.sqrt(M[1:-1])
    A = K[1:-1, 1:-1] * scale[:, None] * scale[None, :]
    E, vec = eigh(A, subset_by_index=[0, count - 1])
    psi = np.zeros((size, count))
    psi[1:-1] = scale[:, None] * vec
    return E, psi


def well(left, right, mats, outer):
    """Three uniform layers; mats = three pairs (mass, band edge)."""
    ends = [outer[0], left, right, outer[1]]
    return [(ends[i], ends[i + 1], m, m, v, v)
            for i, (m, v) in enumerate(mats)]


def wall_terms(layers, psi, wall, q2=0.0):
    """Potential term, kinetic term, psi^2, u on both sides of a wall."""
    za, zb, m1, _, v1, _ = layers[wall]
    zc, zd, m2, _, v2, _ = layers[wall + 1]
    left = psi[wall * DEG:(wall + 1) * DEG + 1]
    right = psi[(wall + 1) * DEG:(wall + 2) * DEG + 1]
    u_left = (D[-1] @ left) * 2 / (zb - za) / m1
    u_right = (D[0] @ right) * 2 / (zd - zc) / m2
    dens = left[-1]**2
    step = v1 - v2 + H2 * q2 / 2 * (1 / m1 - 1 / m2)
    return (step * dens, H2 / 2 * (m2 - m1) * u_left * u_right,
            dens, u_left, u_right)


def flat_well(width, mw, mb, V0):
    """Ground level from matching, with infinitely thick equal barriers."""
    kmax = np.sqrt(2 * mw * V0 / H2)

    def kap(k):
        return np.sqrt(max(0.0, 2 * mb * (V0 - H2 * k * k / (2 * mw)) / H2))

    def match(k):
        return (mb * k * np.sin(k * width / 2)
                - mw * kap(k) * np.cos(k * width / 2))
    k = brentq(match, 1e-9, min(np.pi / width, kmax), xtol=1e-14)
    return H2 * k * k / (2 * mw), k, kap(k)


def derivative(f, x, h=0.02):
    """Five-point central difference, error of order h^4."""
    return (f(x - 2 * h) - 8 * f(x - h)
            + 8 * f(x + h) - f(x + 2 * h)) / (12 * h)


# Example: rough values typical of an InGaAs channel in InAlAs barriers
L, mw, mb, V0 = 5.0, 0.043, 0.075, 0.5
shift, barrier, temp = 0.3, 12.0, 300.0
gap_w, gap_b, eps_r, ns_cm2 = 0.74, 1.45, 14.0, 1e12
outer = (-barrier, L + barrier)
mats = [(mb, V0), (mw, 0.0), (mb, V0)]

# General test: unequal barriers, field, in-plane motion, both walls, 2 levels
test_mats = [(0.075, 0.5), (0.043, 0.0), (0.15, 0.4)]
L_test, q2_test, force_test, worst = 8.0, 0.04, 0.003, 0.0
outer_test = (-barrier, L_test + barrier)
base = well(0.0, L_test, test_mats, outer_test)
E_t, psi_t = solve(base, q2_test, force_test)
# Lowest potential in each barrier, field and in-plane energy included
left_min = test_mats[0][1] + H2 * q2_test / (2 * test_mats[0][0])
right_min = (test_mats[2][1] + H2 * q2_test / (2 * test_mats[2][0])
             - force_test * outer_test[1])
barrier_min = min(left_min, right_min)
assert E_t[1] < barrier_min                   # both levels are truly bound
for wall in (0, 1):
    def moved(d):
        lay = well(d * (wall == 0), L_test + d * (wall == 1),
                   test_mats, outer_test)
        return solve(lay, q2_test, force_test)[0]
    numeric = derivative(moved, 0.0)
    for n in (0, 1):
        pot, kin, _, ul, ur = wall_terms(base, psi_t[:, n], wall, q2_test)
        assert abs(ul - ur) < 1e-5 * abs(ul)
        err = abs((pot + kin) / numeric[n] - 1)
        worst = max(worst, err)
        assert err < 1e-5, (wall, n, pot + kin, numeric[n])

# Main example
layers = well(0.0, L, mats, outer)
E, psi = solve(layers)
pot, kin, dens, u, u_right = wall_terms(layers, psi[:, 0], 1)
slope = pot + kin
E_flat, k, kappa = flat_well(L, mw, mb, V0)
assert abs(E[0] - E_flat) < 1e-7
slope_fd = derivative(lambda x: flat_well(x, mw, mb, V0)[0], L)
assert abs(slope / slope_fd - 1) < 1e-5
closed = -(E_flat + mw / mb * (V0 - E_flat)) * dens
assert abs(closed / slope_fd - 1) < 1e-5

# One-sided derivatives in the ordinary perturbation expression
inv_jump = H2 / 2 * (1 / mw - 1 / mb)
naive_well = pot + inv_jump * (mw * u)**2
naive_barrier = pot + inv_jump * (mb * u_right)**2
for wrong in (naive_well, naive_barrier, pot):
    assert abs(wrong / slope_fd - 1) > 0.05


# Finite-displacement identity with matched analytic states
def state(z, width, k, kap):
    """psi and u=psi'/m for a well on [0, width], not normalized."""
    edge = np.cos(k * width / 2)
    if z < 0:
        f = edge * np.exp(kap * z)
        return f, kap * f / mb
    if z <= width:
        x = k * (z - width / 2)
        return np.cos(x), -k * np.sin(x) / mw
    f = edge * np.exp(-kap * (z - width))
    return f, -kap * f / mb


E_new, k_new, kap_new = flat_well(L + shift, mw, mb, V0)


def both(z):
    return state(z, L, k, kappa) + state(z, L + shift, k_new, kap_new)


def slab(z):
    f, uf, g, ug = both(z)
    return -V0 * f * g + H2 / 2 * (mb - mw) * uf * ug


cuts = [-25.0, 0.0, L, L + shift, L + 25.0]
overlap = sum(quad(lambda z: both(z)[0] * both(z)[2], p, r, epsabs=1e-12)[0]
              for p, r in zip(cuts[:-1], cuts[1:]))
tiny = 1e-12                                   # keeps end points in the slab
slab_int = quad(slab, L + tiny, L + shift - tiny, epsabs=1e-13)[0]
identity_shift = slab_int / overlap
assert abs(identity_shift / (E_new - E_flat) - 1) < 1e-7

# Hard-wall limit
V_big = 1e6
E_h, k_h, kap_h = flat_well(L, mw, mb, V_big)
edge2 = np.cos(k_h * L / 2)**2
norm = L / 2 + np.sin(k_h * L) / (2 * k_h) + edge2 / kap_h
slope_h = derivative(lambda x: flat_well(x, mw, mb, V_big)[0], L)
hard = -H2 * np.pi**2 / (mw * L**3)
inner_slope2 = (k_h * np.sin(k_h * L / 2))**2 / norm
assert abs(slope_h / hard - 1) < 5e-3
assert abs(-H2 * inner_slope2 / (2 * mw) / slope_h - 1) < 5e-3
hard_ratio = -V_big * edge2 / norm / slope_h
assert abs(hard_ratio / (mb / mw) - 1) < 5e-3


# Graded wall: mass and band edge linear over a width w centred on the wall
def graded_level(a, w):
    lay = [(-barrier, 0.0, mb, mb, V0, V0),
           (0.0, a - w / 2, mw, mw, 0.0, 0.0),
           (a - w / 2, a + w / 2, mw, mb, 0.0, V0),
           (a + w / 2, outer[1], mb, mb, V0, V0)]
    return solve(lay)[0][0]


thin, thick = 0.1, 0.6
slope_thin = derivative(lambda a: graded_level(a, thin), L, 0.05)
slope_thick = derivative(lambda a: graded_level(a, thick), L, 0.05)
assert abs(slope_thin / slope - 1) < 2e-3
assert abs(slope_thin - slope) < abs(slope_thick - slope) / 4


# Sizes of neglected effects
def nonparabolic(width):
    def residue(en):
        return flat_well(width, mw * (1 + en / gap_w),
                         mb * (1 + (en - V0) / gap_b), V0)[0] - en
    return brentq(residue, 1e-3, V0 - 1e-3, xtol=1e-14)


E_np = nonparabolic(L)
slope_np = derivative(nonparabolic, L)
ns = ns_cm2 * 1e4
field = sc.e * ns / (2 * eps_r * sc.epsilon_0)          # V/m, mean in channel
force = field * 1e-9                                     # eV/nm
E_f, psi_f = solve(layers, force=force)
field_right = sum(wall_terms(layers, psi_f[:, 0], 1)[:2])
field_left = sum(wall_terms(layers, psi_f[:, 0], 0)[:2])
q2_F = 2 * np.pi * ns * 1e-18                            # nm^-2, spin only
E_F = H2 * q2_F / (2 * mw)
E_q, psi_q = solve(layers, q2=q2_F)
slope_q = sum(wall_terms(layers, psi_q[:, 0], 1, q2_F)[:2])
E_minus = flat_well(L - shift, mw, mb, V0)[0]


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("Well width", L, "nm")
show("Well mass", mw, "m0")
show("Barrier mass", mb, "m0")
show("Band offset", V0, "eV")
show("Wall displacement", shift, "nm")
show("Barrier thickness", barrier, "nm")
show("hbar^2/m0", H2, "eV nm^2", ".6f")
show("Ground level E1", 1e3 * E[0], "meV", ".3f")
show("Well wavenumber k", k, "1/nm", ".5f")
show("Barrier decay constant kappa", kappa, "1/nm", ".5f")
show("psi(a)^2", dens, "1/nm", ".6f")
show("u(a)^2, u=psi'/m with m in m0", u * u, "1/nm^3", ".5f")
show("Potential term of dE/da", 1e3 * pot, "meV/nm", ".3f")
show("Kinetic term of dE/da", 1e3 * kin, "meV/nm", ".3f")
show("dE/da, formula", 1e3 * slope, "meV/nm", ".4f")
show("dE/da, differenced matching levels", 1e3 * slope_fd, "meV/nm", ".4f")
show("dE/da with well-side psi'", 1e3 * naive_well, "meV/nm", ".3f")
show("dE/da with barrier-side psi'", 1e3 * naive_barrier, "meV/nm", ".3f")
show("Rate factor if kinetic term omitted", (pot / slope)**2, "", ".3f")
show("General test, second level", 1e3 * E_t[1], "meV", ".1f")
show("General test, lowest barrier edge", 1e3 * barrier_min, "meV", ".1f")
show("Worst relative error, general wall test", worst, "", ".1e")
show("First-order shift, outward", 1e3 * slope * shift, "meV", ".3f")
show("Full shift, outward", 1e3 * (E_new - E_flat), "meV", ".3f")
show("Shift from slab identity, outward", 1e3 * identity_shift, "meV", ".3f")
show("Full shift, inward", 1e3 * (E_minus - E_flat), "meV", ".3f")
show("Hard-wall test barrier", V_big, "eV", ".1e")
show("Hard-wall potential term / true slope", hard_ratio, "", ".4f")
show("Mass ratio barrier/well", mb / mw, "", ".4f")
show(f"dE/da, wall graded over {thin} nm", 1e3 * slope_thin, "meV/nm", ".3f")
show(f"dE/da, wall graded over {thick} nm", 1e3 * slope_thick,
     "meV/nm", ".3f")
show("Well gap for nonparabolicity", gap_w, "eV")
show("Barrier gap for nonparabolicity", gap_b, "eV")
show("E1 with nonparabolic masses", 1e3 * E_np, "meV", ".2f")
show("dE/da with nonparabolic masses", 1e3 * slope_np, "meV/nm", ".2f")
show("Sheet density", ns_cm2, "cm^-2", ".1e")
show("Relative permittivity", eps_r)
show("Mean channel field", field * 1e-8, "MV/cm", ".4f")
show("Potential drop across well", 1e3 * force * L, "meV", ".2f")
show("dE/da with field, wall electrons lean on", 1e3 * field_right,
     "meV/nm", ".2f")
show("-dE/da with field, opposite wall", -1e3 * field_left, "meV/nm", ".2f")
show("E1 in-plane energy at k_F, T=0, well mass only", 1e3 * E_F, "meV", ".2f")
show("dE/da at Fermi wavevector", 1e3 * slope_q, "meV/nm", ".2f")
show("Temperature", temp, "K")
show("Thermal energy kT", 1e3 * sc.k * temp / sc.e, "meV", ".2f")
show("Subband spacing E2-E1", 1e3 * (E[1] - E[0]), "meV", ".1f")
show("Barrier tunnelling factor exp(-2 kappa d)",
     np.exp(-2 * kappa * barrier), "", ".1e")
print("all tests passed")
```

Printed output:

```
Well width: 5 nm
Well mass: 0.043 m0
Barrier mass: 0.075 m0
Band offset: 0.5 eV
Wall displacement: 0.3 nm
Barrier thickness: 12 nm
hbar^2/m0: 0.076200 eV nm^2
Ground level E1: 121.913 meV
Well wavenumber k: 0.37093 1/nm
Barrier decay constant kappa: 0.86271 1/nm
psi(a)^2: 0.085476 1/nm
u(a)^2, u=psi'/m with m in m0: 11.30976 1/nm^3
Potential term of dE/da: -42.738 meV/nm
Kinetic term of dE/da: 13.789 meV/nm
dE/da, formula: -28.9493 meV/nm
dE/da, differenced matching levels: -28.9493 meV/nm
dE/da with well-side psi': -34.833 meV/nm
dE/da with barrier-side psi': -18.688 meV/nm
Rate factor if kinetic term omitted: 2.179
General test, second level: 264.3 meV
General test, lowest barrier edge: 350.2 meV
Worst relative error, general wall test: 4.5e-10
First-order shift, outward: -8.685 meV
Full shift, outward: -8.243 meV
Shift from slab identity, outward: -8.243 meV
Full shift, inward: 9.170 meV
Hard-wall test barrier: 1.0e+06 eV
Hard-wall potential term / true slope: 1.7442
Mass ratio barrier/well: 1.7442
dE/da, wall graded over 0.1 nm: -28.956 meV/nm
dE/da, wall graded over 0.6 nm: -29.166 meV/nm
Well gap for nonparabolicity: 0.74 eV
Barrier gap for nonparabolicity: 1.45 eV
E1 with nonparabolic masses: 126.42 meV
dE/da with nonparabolic masses: -29.46 meV/nm
Sheet density: 1.0e+12 cm^-2
Relative permittivity: 14
Mean channel field: 0.0646 MV/cm
Potential drop across well: 32.31 meV
dE/da with field, wall electrons lean on: -32.29 meV/nm
-dE/da with field, opposite wall: -25.83 meV/nm
E1 in-plane energy at k_F, T=0, well mass only: 55.67 meV
dE/da at Fermi wavevector: -28.09 meV/nm
Temperature: 300 K
Thermal energy kT: 25.85 meV
Subband spacing E2-E1: 335.9 meV
Barrier tunnelling factor exp(-2 kappa d): 1.0e-09
all tests passed
```
